Parity and the weak direct absorption edge of bixbyite In2O3

**1. What symmetry fixes**

Bixbyite In2O3 has an inversion centre. Let I be inversion about it. Momentum is odd:

I p I⁻¹ = −p

At the zone centre Γ each non-degenerate state, and each member of a degenerate set, can be given a parity π = ±1. For a conduction state c and a valence state v, insert I⁻¹I on both sides of p:

⟨c|p|v⟩ = ⟨c|I⁻¹ (I p I⁻¹) I|v⟩ = −π_c π_v ⟨c|p|v⟩

If the parities are equal, the right side is minus the left and the matrix element vanishes. Away from Γ, inversion turns k into −k, so Bloch states need not have a parity. The amplitude then starts linearly in k, and its square as k². The edge is therefore weakened, not removed.

This gives a possible reason for strong absorption to start above the smallest gap: the highest valence states at Γ have the parity of the conduction minimum, and strongly coupled states of opposite parity lie an energy Δ lower. Two parts of this statement differ in kind. The selection rule follows from symmetry. The order of the valence states is a matter of energy and must be established separately.

The treatment assumes a perfect crystal, independent electrons and vertical electric dipole transitions, without spin-orbit coupling, phonons or excitons.

**2. The rotations: odd parity is not enough**

The symmetry group at Γ is Th. Some of its operations include fractional translations, but these leave p unchanged. The labels needed are:

- A: a single state, unchanged by all rotations.
- E: a pair, unchanged by the twofold rotations and multiplied by phases under the threefold ones.
- T: a triplet whose members x, y, z behave like vector components under rotations.

A subscript g means even and u means odd. Momentum is an odd vector and belongs to Tu. The conduction minimum is taken as Ag, which section 3 supports.

Consider ⟨c|p_x|v⟩ with v in an Au or Eu set. A twofold rotation about y leaves c and v unchanged but reverses p_x. The element equals its own negative and is zero. The other components vanish similarly. For a Tu set, the x member reverses together with p_x, so ⟨c|p_x|u_x⟩ may survive. In group language, Ag ⊗ Tu = Tu.

Thus Ag, Eg and Tg are excluded by parity, Au and Eu by rotations, and Tu is allowed. "Allowed" does not say how large the element is.

Does symmetry also decide which parity lies highest? Count the O 2p states. The primitive cell has 24 O atoms in general positions. Every operation except the identity moves every O atom to a different site of the cell, so its trace in the 72-dimensional O 2p space is zero. The identity has trace 72. A representation of dimension d then occurs

n = (1/24) × 72 × d = 3d

times. An E pair consists of two one-dimensional complex representations, each occurring three times. The result is

O 2p: 3Ag + 3Eg + 9Tg + 3Au + 3Eu + 9Tu

There are 3 + 6 + 27 = 36 even states and equally many odd ones. Symmetry supplies both parities in equal number and cannot choose the valence top.

**3. The conduction minimum**

Take one In 5s orbital per In atom and three 2p orbitals per O atom. If u_i is the unit vector from In neighbour i to an O atom, the coupling of its orbital p_a to s orbitals of amplitudes s_i is

W_a = Σ_i V_i u_ia s_i

Because the s level lies above the p level, second-order repulsion raises an s combination by approximately Σ|W_a|²/(E_s − E_p), summed over O orbitals. Each O has four In neighbours in a distorted tetrahedron. With equal amplitudes and equal V_i, W is proportional to Σu_i, which vanishes for a regular tetrahedron. The in-phase s combination therefore largely escapes the repulsion. Other combinations have unequal amplitudes around some O atoms and are raised more.

The in-phase combination is unchanged by every operation, including inversion, since s orbitals are even. It is Ag.

This was examined in a minimal tight-binding model with the bixbyite geometry, rounded coordinates (cubic edge 10.1 Å; In at (0.25, 0.25, 0.25) and (0.47, 0, 0.25), O at (0.39, 0.155, 0.38)) and round hoppings: the In s level 4 eV above O p, an s–p hopping of 2 eV at 2.2 Å scaled as the inverse square of the distance for bonds shorter than 2.6 Å, and O–O σ and π hoppings of 0.5 and −0.1 eV at 2.9 Å scaled as the inverse fourth power up to 4 Å. Its conduction minimum at Γ is Ag, with In weight 0.95, all of it in phase to the printed accuracy. The remaining 0.05 is O 2p weight, which the distorted tetrahedra permit. No lower conduction state was found on a 4×4×4 mesh. The model omits O 2s and In 4d orbitals and is not a quantitative band structure.

**4. The contribution at Γ**

It is convenient to use

D_a = ∂H/∂k_a

The Hamiltonian for the periodic part of a Bloch state is (p + ħk)²/2m plus a local potential, so D_a = ħ(p_a + ħk_a)/m. The term with ħk_a is a number and gives zero between orthogonal states at the same k. Between bands D_a is therefore ħ/m times the momentum element, in eV Å. In the tight-binding model, D_a comes from hopping between atoms. With only s on In and only p on O there is no s–p dipole within an atom.

Define the strength of a degenerate set as Σ|D_a|² over its states and the three polarizations. The highest valence sets at Γ are:

Tg, depth 0 eV: strength 0
Ag, depth 0.07 eV: strength 0
Tu, depth 0.09 eV: strength 2.9 eV² Å²
Tu, depth 0.12 eV: strength 67.9 eV² Å²
Tu, depth 0.21 eV: strength 79.5 eV² Å²

Several forbidden sets lie between and below these and are omitted here. All sets other than Tu were tested to have zero strength within rounding error.

The strongest set carries a share 0.52 of the total, so the total is 79.5/0.52 ≈ 153 eV² Å². The first Tu set has only 2.9/153 ≈ 2% of it. A transition can thus be allowed by symmetry and still be weak.

In this model the top is even, as the explanation requires, but strong Tu states follow within about 0.1 eV. The model does not produce a large separation with these hoppings. When the O–O hoppings were varied over twelve choices, the top was Tg in nine and Tu in three. The depth at which 10% of the total strength had been reached ranged from 0 to 1.35 eV. Depending on the hoppings, this level is therefore reached anywhere from the valence top to more than 1 eV below it. The scan does not separate the two possible causes of a large depth, forbidden sets and weakly coupled Tu sets, and it does not predict the offset of real In2O3. That requires a quantitative calculation of its valence bands.

The mesh also contains a valence state 0.07 eV above the Γ top. The smallest gap found is 3.07 eV and is indirect, against 3.14 eV at Γ. The smallest electronic gap and the forbidden direct gap at Γ are thus different quantities here, although close.

**5. The contribution away from Γ**

Expand the Hamiltonian about Γ:

H(k) = H(0) + Σ_b k_b D_b + ½ Σ_ab k_a k_b D_ab + …

where D_ab = ∂²H/∂k_a∂k_b at Γ. To first order in k,

|c,k⟩ = |c⟩ + Σ_b k_b Σ_m |m⟩ ⟨m|D_b|c⟩/(E_c − E_m)

|v,k⟩ = |v⟩ + Σ_b k_b Σ_m |m⟩ ⟨m|D_b|v⟩/(E_v − E_m)

The sums leave out the degenerate set being corrected. Mixing inside that set does not change its summed strength. The operator also changes:

∂H/∂k_a = D_a + Σ_b k_b D_ab

Let c and v have equal parity, so that ⟨c|D_a|v⟩ = 0. Collecting the terms linear in k gives

M_a = Σ_b k_b { ⟨c|D_ab|v⟩ + Σ_m [ ⟨c|D_b|m⟩⟨m|D_a|v⟩/(E_c − E_m) + ⟨c|D_a|m⟩⟨m|D_b|v⟩/(E_v − E_m) ] }

The first fraction comes from the corrected conduction state, the second from the corrected valence state. For the full Hamiltonian above, D_ab = (ħ²/m)δ_ab is a number and drops out between orthogonal states. In a tight-binding basis it must be kept. Intermediate states m have parity opposite to c and v: the forbidden transition borrows its strength from allowed ones.

For the highest Tg set of the bixbyite model, with k along (1,2,3), the formula gives a strength of 82.4 k² eV² Å⁴. Diagonalization at small k gives the same value, and the agreement was tested. At k = 0.01 Å⁻¹ this is 0.008 eV² Å², about 10⁻⁴ of the 67.9 eV² Å² of the nearby strong Tu set. The linear form requires k|D| to be small compared with the energy separation of the mixed states, so it must not be extended far when Tu states are close.

**6. The contribution of broken inversion**

Let a weak potential W lack inversion symmetry. The same perturbation argument, with W in place of Σk_bD_b, gives at Γ

M_a = Σ_m [ ⟨c|W|m⟩⟨m|D_a|v⟩/(E_c − E_m) + ⟨c|D_a|m⟩⟨m|W|v⟩/(E_v − E_m) ]

The amplitude is linear in W and the strength quadratic. In the bixbyite model, O atoms related by inversion were given opposite energies of ±0.01 eV. The strength of the highest Tg set rose from zero to 0.017 eV² Å², and its opening was tested. Since nothing else was changed, inversion symmetry is what closed the transition.

The new strength is 0.017/67.9 ≈ 0.03% of that of the nearby strong set. A weak perturbation of this kind opens the edge without making it strong. In an amorphous film neither k nor crystal parity labels the states, and the present argument cannot be carried over unchanged.

**7. From matrix elements to absorption**

Let the field be E₀ cos ωt with polarization e. The vector potential has amplitude E₀/ω, and the part of the interaction that absorbs a photon has amplitude (eE₀/2mω) e·p, where the scalar e is the elementary charge. The golden rule gives the rate of one transition:

R = (2π/ħ) (eE₀/2mω)² |e·p_cv|² δ(E_c − E_v − ħω)

The absorbed power per volume is ħω(2/V)ΣR, with 2 for spin. It must equal ½ε₀ε₂ωE₀². Solving for ε₂, the factors 2 × 2π/4 give π. With p = mD/ħ,

ε₂ = [πe²/(ε₀(ħω)²)] · 2∫d³k/(2π)³ |e·D_cv|² δ(E_c − E_v − ħω)

For a transition energy E_edge + Bk², write x = ħω − E_edge. For an integrand f(k) averaged over directions,

2∫d³k/(2π)³ f δ(Bk² − x) = (1/π²)∫k² f δ(Bk² − x) dk = k₀ f(k₀)/(2π²B)

with k₀ = √(x/B), because the derivative of Bk² is 2Bk. At an allowed edge f is constant and (ħω)²ε₂ ∝ x^(1/2). At a forbidden edge f ∝ k² and (ħω)²ε₂ ∝ x^(3/2). Both laws hold near a parabolic, three-dimensional edge.

**8. A model with both edges**

To weigh the two channels, take one Ag state c at energy E_g, three Tg states h_d at 0 and three Tu states u_a at −Δ. The parameters are round model values, not data for In2O3:

E_g = 3 eV, Δ = 1 eV, P = 6 eV Å, Q = 2 eV Å

The couplings are

⟨c|D_a|u_a⟩ = iP

⟨h_d|D_b|u_c⟩ = iQ ε_dbc

where ε_dbc is +1 for cyclic order, −1 for anticyclic order and 0 otherwise. Th allows independent cyclic and anticyclic constants. Choosing them opposite makes the model isotropic. Bare curvatures are A_c = 3.81, A_h = −8 and A_u = −4 eV Å².

First find the forbidden amplitude. Hermitian conjugation gives ⟨u_c|D_b|h_d⟩ = −iQ ε_dbc. With E_c − E_u = E_g + Δ and E_h − E_u = Δ, section 5 gives

M_a = PQ Σ_b k_b [ ε_dab/(E_g + Δ) + ε_dba/Δ ]

Exchanging two indices changes the sign, ε_dba = −ε_dab. Hence

M_a = −G Σ_b ε_dab k_b, G = PQ[1/Δ − 1/(E_g + Δ)] = PQE_g/[Δ(E_g + Δ)]

G = 6 × 2 × 3/(1 × 4) = 9 eV Å²

With the two constants chosen opposite, the two contributions have opposite signs, and the valence correction is larger because its denominator is smaller. For Δ much larger than E_g, G then falls as 1/Δ². This cancellation belongs to the isotropic choice and is not required by Th. With equal constants the two terms add, G = PQ[1/Δ + 1/(E_g + Δ)] = 15 eV Å², and unless the constants are exactly opposite G falls only as 1/Δ at large Δ. The numbers below refer to the isotropic choice. For small Δ it grows as 1/Δ, but the linear law then holds only for Qk ≪ Δ.

Now take k along z. State c couples to u_z through Pk, while h_x and h_y couple to u_y and u_x through Qk. State h_z is uncoupled. Second-order level repulsion gives

E_c = E_g + [A_c + P²/(E_g + Δ)]k²

E_h,xy = [A_h + Q²/Δ]k²

E_u,z = −Δ + [A_u − P²/(E_g + Δ)]k²

E_u,xy = −Δ + [A_u − Q²/Δ]k²

Here P²/(E_g + Δ) = 36/4 = 9 and Q²/Δ = 4 eV Å². Subtracting valence from conduction curvatures:

forbidden: B = 12.81 − (−4) = 16.81 eV Å²

allowed, u_z: B_L = 12.81 − (−13) = 25.81 eV Å²

allowed, u_x and u_y: B_T = 12.81 − (−8) = 20.81 eV Å²

For the forbidden edge, the sum of |M_a|² over d and a is 2G²k², and the polarization average is (2/3)G²k². State h_z contributes nothing. For the allowed edge each u band contributes P²/3. Inserting these in section 7:

ε₂(Tg) = e²G²(ħω − E_g)^(3/2) / [3πε₀(ħω)²B^(5/2)]

ε₂(Tu) = e²P²(ħω − E_g − Δ)^(1/2) [B_L^(−3/2) + 2B_T^(−3/2)] / [6πε₀(ħω)²]

Both were tested against spectra from diagonalized bands at 0.5 and 1 meV above their edges. The largest relative difference was 0.03%.

**9. Weighing the two channels**

The absorption coefficient is α = ωε₂/(nc), with refractive index n = 2 taken as constant. At 3.1 eV, using e²/ε₀ = 181 eV Å and ħc = 1973 eV Å,

ε₂(Tg) = 181 × 81 × 0.1^(3/2) / (3π × 3.1² × 16.81^(5/2)) ≈ 0.0044

α = 3.1 × 0.0044/(1973 × 2) Å⁻¹ ≈ 350 cm⁻¹

Diagonalization, which includes non-parabolic bands, gives 356 cm⁻¹. The diagonalized results are, in cm⁻¹:

3.1 eV: Tg 356, Tu 0
3.5 eV: Tg 3.8×10³, Tu 0
3.9 eV: Tg 8.8×10³, Tu 0
4.1 eV: Tg 1.15×10⁴, Tu 1.92×10⁴
4.5 eV: Tg 1.73×10⁴, Tu 3.77×10⁴

At equal excess x above their own edges, the threshold laws give

α(Tu)/α(Tg) = {P²[B_L^(−3/2) + 2B_T^(−3/2)]B^(5/2)/(2G²x)} × (E_g + x)/(E_g + Δ + x)

For x = 0.1 eV this is 74 × 3.1/4.1 ≈ 56. Diagonalization gives 54. The factor 1/x shows that suppression is strongest at the edge and fades with excess energy.

At equal photon energy the contrast is smaller. At 4.1 eV the Tu channel exceeds the Tg channel by a factor of 1.7, because the latter has had 1.1 eV in which to grow. Between 3.9 and 4.1 eV the total rises from 8.8×10³ to 3.07×10⁴ cm⁻¹, a factor of 3.5.

If strong absorption is defined by α = 10⁴ cm⁻¹, its onset is 3.99 eV, about 1 eV above the gap. This lies just below the Tu edge at 4 eV, so the Tg channel alone reaches the chosen level. The choice of level matters. A level of 3×10³ cm⁻¹ is reached below 3.5 eV, far below the Tu edge, while 2×10⁴ cm⁻¹ is reached between 4.0 and 4.1 eV, where the Tu channel rises steeply. An onset read at a fixed absorption level therefore lies near E_g + Δ only if the Tg channel stays below that level almost up to the Tu edge and the Tu channel reaches it soon after. Without this knowledge the onset does not measure Δ.

Film thickness matters for the same reason. Neglecting reflection, one pass through thickness d absorbs 1 − exp(−αd). For d = 100 nm this is 0.4% at 3.1 eV, 8% at 3.9 eV and 26% at 4.1 eV. For d = 10 µm it is already 30% at 3.1 eV. The thin film appears transparent well above the gap, while the thick sample reveals the forbidden edge.

**10. A filled conduction band**

A transparent conductor contains conduction electrons. At zero temperature, with rigid bands filled to k_F, their density is k_F³/(3π²), and vertical transitions with k < k_F are blocked. For k_F = 0.1 Å⁻¹ the density is 3.4×10¹⁹ cm⁻³. The threshold laws then move the two onsets by

Tg: Bk_F² = 0.17 eV

Tu: B_Tk_F² = 0.21 eV for u_x and u_y, B_Lk_F² = 0.26 eV for u_z

The first surviving Tg transition no longer has zero amplitude. Its strength per coupled band is G²k_F² = 0.81 eV² Å², against P² = 36 eV² Å² for an allowed band, or about 2%. Filling removes the weakest part of the forbidden edge and leaves a step at the shifted onset, about 750 cm⁻¹ at this density. The step is small only at such moderate filling. At 10²¹ cm⁻³, a density reached in heavily doped films, k_F = 0.31 Å⁻¹ and Qk_F ≈ 0.6 eV is comparable with Δ, so the threshold laws no longer apply. The model's Tg onset then lies near 4.4 eV, where the Tg channel already absorbs about 1.6×10⁴ cm⁻¹, above the level called strong in section 9. Changes of the gap caused by electron interactions are not included.

**11. Where the explanation can fail**

If a strong Tu set lies at the valence top, the direct edge at Γ is strong and the explanation does not apply. If Tu states lie very close below an even top, the forbidden interval is too narrow to account for a large offset. Odd phonons can mix parities and assist transitions, and indirect transitions can begin below the direct gap. Excitons change both threshold shapes. Spin-orbit coupling preserves parity, but it can relax the rotational exclusion of Au and Eu.

For bixbyite In2O3 the secure statement is conditional. Even states at the valence top make the direct edge at Γ weak, and strong direct absorption can start higher, where strongly coupled Tu states enter. How much higher is set by the valence energies, by how fast the forbidden channel grows away from Γ, and by the absorption level that is called strong.

Calculated quantities

```
PART 1: tight-binding model in the bixbyite structure
cubic lattice parameter 10.1 angstrom; atoms 16 In, 24 O
fractional coordinates In b, In d, O: [0.25 0.25 0.25] [0.47 0.   0.25] [0.39  0.155 0.38 ]
In s level 4.0 eV above O p; s-p hopping 2.0 eV at 2.2 angstrom
O-O sigma, pi hopping 0.5, -0.1 eV at 2.9 angstrom
In-O lengths (angstrom): 2.110 to 2.250
numbers of sets at Gamma: {'Ag': 5, 'Au': 4, 'Eg': 4, 'Eu': 4, 'Tg': 11, 'Tu': 10}
sets in O p-derived valence bands: {'Ag': 3, 'Au': 3, 'Eg': 3, 'Eu': 3, 'Tg': 9, 'Tu': 9}
direct gap at Gamma 3.1397 eV
conduction minimum Ag: In weight 0.9527, in-phase In weight 0.9527
mesh valence maximum minus Gamma top 0.0710 eV (4x4x4 mesh)
mesh smallest gap 3.0687 eV
highest Gamma sets: label, depth (eV), strength (eV^2 angstrom^2)
  Tg  0.0000  0.00000
  Ag  0.0663  0.00000
  Tu  0.0903  2.94812
  Tu  0.1212  67.92537
  Tg  0.1936  0.00000
  Eg  0.2036  0.00000
  Tu  0.2059  79.47504
  Tg  0.3210  0.00000
  Au  0.5283  0.00000
  Eg  0.5316  0.00000
strongest set Tu: depth 0.2059 eV, share 0.5185
depth reaching 10% of total strength 0.1212 eV
largest strength of any set other than Tu: 6.5e-24 eV^2 angstrom^2
highest Tg: strength/k^2 formula 82.3584, diagonalized 82.3584 eV^2 angstrom^4
highest Tg strength after +/-0.01 eV inversion breaking: 1.738e-02 eV^2 angstrom^2
O-O hopping scan, label of valence top: {'Tu': 3, 'Tg': 9}
scan: depth reaching 10% strength 0.000 to 1.353 eV
PART 2: k.p model with round parameters
gap 3.0 eV, Tg-Tu separation 1.0 eV, refractive index 2.0
P 6.0, Q 2.0 eV angstrom; bare curvatures Ag 3.8100, Tg -8.0, Tu -4.0 eV angstrom^2
linear coefficient G 9.000 eV angstrom^2
pair curvatures: forbidden 16.810, allowed longitudinal 25.810, transverse 20.810 eV angstrom^2
numerical/law at 0.5 and 1 meV excess: forbidden 1.00013 1.00026, allowed 0.99996 0.99991
photon energy (eV), absorption from Tg, from Tu (1/cm)
  3.1  355.8  0.0
  3.5  3823.6  0.0
  3.9  8778.0  0.0
  4.1  11531.9  19210.4
  4.5  17292.4  37734.5
allowed/forbidden absorption at equal 0.1 eV excess: 54.0
photon energy where total absorption reaches 10000 1/cm: 3.9899 eV
```
